# Recoverable Energy and Efficiency of an Ideal Square Antiferroelectric Double Loop

## Problem

An antiferroelectric film has no net polarization at zero field. When the rising field reaches the forward field $E_F = 3$ MV/cm, the film switches to a polar state and its polarization jumps from zero to $\Delta P = 20$ µC/cm². When the falling field reaches the backward field $E_B = 2$ MV/cm, the polarization drops back to zero. Between the jumps the polarization does not change. The same happens with opposite signs for negative fields, which gives the double loop.

The film is charged slowly from zero field to a peak field above $E_F$ and then discharged slowly to zero field. How much energy per unit volume is recovered, and what fraction is this of the energy supplied?

## A tempting solution

A capacitor with charge $Q$ at voltage $V$ stores $\tfrac12 QV$. Per unit volume this becomes $\tfrac12 E\,\Delta P$, so charging the film at $E_F$ should store

$$\tfrac12 E_F\,\Delta P = \tfrac12\times 3\times 20 = 30\ \text{J/cm}^3 .$$

Hysteresis loses an energy equal to the loop area. The loop on the positive side is a rectangle of width $E_F-E_B$ and height $\Delta P$, so the loss is

$$(3-2)\times 20 = 20\ \text{J/cm}^3 .$$

What remains is $30-20 = 10$ J/cm³, and the efficiency is $10/30$, or one third.

Both answers are wrong, although the loss of 20 J/cm³ is right. The fault lies in the first line, and finding it requires going back to where the factor $\tfrac12$ comes from.

## Where the factor one half comes from

Let the film have thickness $d$ and electrode area $A$, with a uniform field $E$ and no leakage. The voltage is $V = Ed$. The charge on the electrode is $Q = AD$, where $D = \varepsilon_0 E + P$ is the electric displacement. When the source moves a charge $dQ$ onto the electrode, it does the work $V\,dQ$. Divided by the volume $Ad$, this is

$$dw = \frac{V\,dQ}{Ad} = \frac{(Ed)(A\,dD)}{Ad} = E\,dD = \varepsilon_0 E\,dE + E\,dP .$$

The sign convention is that $dw>0$ means energy passing from the source to the film. The first term on the right is the energy of the field itself, which would be there without the material. It is set aside for now and estimated below. The second term belongs to the polarization.

In a linear capacitor the charge grows in proportion to the field. If the charge per area reaches $\Delta P$ at the field $E_F$, then $E = (E_F/\Delta P)\,D$ on the way up, and

$$\int_0^{\Delta P} E\,dD = \frac{E_F}{\Delta P}\int_0^{\Delta P} D\,dD = \frac{E_F}{\Delta P}\,\frac{(\Delta P)^2}{2} = \tfrac12 E_F\,\Delta P .$$

The factor $\tfrac12$ is an average: the first charge arrives at nearly zero field, the last at $E_F$, and the mean field is $E_F/2$. In the square loop no switching charge arrives at low field. All of it arrives at $E_F$, so there is nothing to average. The tempting solution took the supplied energy from a triangle, which belongs to a linear capacitor, and the loss from a rectangle, which belongs to the square loop. The two describe different devices and cannot be subtracted.

## Solution

**Charging.** From zero field up to $E_F$ the polarization stays at zero, so $dP=0$ and no work is done on it. At $E_F$ the polarization rises from $0$ to $\Delta P$ while the field stays constant and can be taken out of the integral. From $E_F$ to the peak field $dP=0$ again. Hence

$$W_\text{in} = \int_0^{\Delta P} E\,dP = E_F\int_0^{\Delta P} dP = E_F\,\Delta P .$$

**Discharging.** The polarization stays at $\Delta P$ until the field has fallen to $E_B$, and then drops to zero at that field. The work of the source is

$$\int_{\Delta P}^{0} E\,dP = E_B\,(0-\Delta P) = -E_B\,\Delta P .$$

It is negative because energy flows out of the film. The recoverable energy is this quantity with its sign reversed:

$$W_\text{rec} = E_B\,\Delta P .$$

In a plot of polarization against field, it is the area between the discharge branch and the polarization axis.

**Loss and efficiency.** After the cycle the film is back in its initial state, so its internal energy is unchanged. By the first law, the net work done on it has left as heat:

$$W_\text{loss} = W_\text{in}-W_\text{rec} = (E_F-E_B)\,\Delta P .$$

The efficiency is

$$\eta = \frac{W_\text{rec}}{W_\text{in}} = \frac{E_B\,\Delta P}{E_F\,\Delta P} = \frac{E_B}{E_F} .$$

**Numbers.** The units combine conveniently, since

$$1\ \tfrac{\text{MV}}{\text{cm}}\times 1\ \tfrac{\text{µC}}{\text{cm}^2} = 10^{8}\ \tfrac{\text{V}}{\text{m}}\times 10^{-2}\ \tfrac{\text{C}}{\text{m}^2} = 10^{6}\ \tfrac{\text{J}}{\text{m}^3} = 1\ \tfrac{\text{J}}{\text{cm}^3} .$$

Therefore

$$W_\text{in} = 3\times 20 = 60\ \text{J/cm}^3,\qquad W_\text{rec} = 2\times 20 = 40\ \text{J/cm}^3,$$

$$W_\text{loss} = 60-40 = 20\ \text{J/cm}^3,\qquad \eta = \tfrac{40}{60} = \tfrac23 \approx 66.7\,\% .$$

The recoverable energy corresponds to 11.1 Wh per litre of film, with electrodes and substrate not counted. The numerical output below also contains the supplied and returned energies obtained by summing $V\,dQ$ along a sampled field ramp, without use of the area formulas. They agree with the values above.

## Reading the result

The two fields have different roles. The forward field sets the price of the charge, and the backward field sets what is paid back for it. At fixed $\Delta P$ and $E_B$, raising $E_F$ adds nothing to the recovered energy and increases the loss. Raising $E_B$ towards $E_F$ improves both answers, and in the limit $E_B\to E_F$ the loop closes and $\eta\to 1$. The jump $\Delta P$ scales all the energies but cancels from the efficiency.

A linear capacitor with the same charge per area at 3 MV/cm returns $\tfrac12\times3\times20 = 30$ J/cm³, less than the 40 J/cm³ of the square loop. The comparison is between a mean discharge field of $E_F/2 = 1.5$ MV/cm and a discharge field of $E_B = 2$ MV/cm. The square loop therefore returns more whenever $E_B > E_F/2$, and less when $E_B < E_F/2$. The ideal linear capacitor has no loss, however, while this square loop turns 20 J/cm³ into heat in each one-sided cycle. The heat is not the price of the higher energy density: at fixed $E_F$ and $\Delta P$, a higher $E_B$ gives more recovered energy and less heat.

For a sense of scale, take a model capacitor 10 nm thick with an area of 1 µm². It switches forward at $3\times10^{8}\ \text{V/m}\times 10^{-8}\ \text{m} = 3$ V and backward at 2 V. The switched charge is $0.2\ \text{C/m}^2\times 10^{-12}\ \text{m}^2 = 0.2$ pC. The source supplies $3\ \text{V}\times 0.2\ \text{pC} = 0.6$ pJ and receives $2\ \text{V}\times 0.2\ \text{pC} = 0.4$ pJ. No factor $\tfrac12$ appears, because each transfer of charge takes place at one constant voltage.

## When the formulas apply

**The peak field must reach $E_F$.** With a peak of 2.9 MV/cm the film never switches, and in this model both the supplied and the returned energy are zero.

**The discharge must reach $E_B$.** If it stops at 2.5 MV/cm, the film is still polar and has returned none of the energy supplied for switching.

**The backward field must be positive.** If $E_B<0$, the film is still polarized when the field reaches zero, as in a ferroelectric, and the discharge to zero field returns none of the energy supplied for switching. Removing the polarization then requires a reversed field. The work of the source in that step is $-E_B\,\Delta P = |E_B|\,\Delta P > 0$, so the source has to pay a second time.

**The discharge must be slow.** The result assumes that the film switches back while the field is at $E_B$. Suppose instead that the electrodes are short-circuited so quickly that the field is already zero when the polarization drops. The charge $\Delta P$ then flows back at $E=0$, and $\int E\,dP$ gives no recovered energy.

**The jump is counted from zero.** If 20 µC/cm² were the full swing from the negative to the positive polar state, each jump would be 10 µC/cm². All energies would be halved, and the efficiency would stay the same.

A full bipolar cycle runs through both loops. On the negative side the polarization changes by $-\Delta P$ at the field $-E_F$, and the work $(-E_F)(-\Delta P) = +E_F\,\Delta P$ is again positive. The return at $-E_B$ gives $(-E_B)(+\Delta P) = -E_B\,\Delta P$. Each side thus contributes the same amounts, the loss doubles to 40 J/cm³ per cycle, and the efficiency remains two thirds.

## What the flat branches leave out

The vacuum term $\varepsilon_0E\,dE$ was set aside, and a real film also has a linear dielectric response between its jumps. Both are covered by writing

$$D = \varepsilon_0\varepsilon_b E + P_s ,$$

where $P_s$ is the switching polarization, equal to $0$ or $\Delta P$, and $\varepsilon_b$ is a relative permittivity taken to be the same on both branches. The value $\varepsilon_b=1$ is the vacuum term alone. Charging to a peak field $E_\text{max}$ now costs the additional energy

$$u = \int_0^{E_\text{max}} \varepsilon_0\varepsilon_b E\,dE = \tfrac12\varepsilon_0\varepsilon_b E_\text{max}^2 .$$

Here the factor $\tfrac12$ is right, because this part of the charge does grow in proportion to the field. The same $u$ is returned on discharge, so the loss does not change. The efficiency becomes

$$\eta' = \frac{E_B\,\Delta P+u}{E_F\,\Delta P+u} .$$

To compare it with $\eta$, bring the difference to a common denominator:

$$\eta'-\frac{E_B}{E_F} = \frac{E_F(E_B\,\Delta P+u)-E_B(E_F\,\Delta P+u)}{E_F(E_F\,\Delta P+u)} = \frac{u\,(E_F-E_B)}{E_F(E_F\,\Delta P+u)} > 0 .$$

The terms with $E_FE_B\,\Delta P$ cancel, and the remainder is positive because $E_F>E_B$. A linear response common to both branches therefore raises the efficiency, by diluting a fixed loss in a larger turnover of energy.

For a peak field of 3.5 MV/cm the vacuum term is $u = 0.54$ J/cm³, about one per cent of the recovered energy, and neglecting it is harmless. With a round model value $\varepsilon_b = 30$, the whole linear response, vacuum term included, gives $u = 16.3$ J/cm³. The recovered energy rises to $40+16.3 = 56.3$ J/cm³, the supplied energy to $60+16.3 = 76.3$ J/cm³, and the efficiency to 73.8 %. A correction of this size is not small. The answers 40 J/cm³ and two thirds belong to the ideal square loop, and for a loop with sloping branches the integral $\int E\,dD$ has to be taken along the actual discharge curve.

## Numbers as computed

```
INPUTS
forward field                 3.0 MV/cm
backward field                2.0 MV/cm
polarization jump             20.0 uC/cm^2
peak field                    3.5 MV/cm
film thickness                10.0 nm
film area                     1.0 um^2
MODEL CAPACITOR
forward switching voltage     3.00 V
backward switching voltage    2.00 V
switched charge               0.200 pC
energy supplied (formula)     0.600 pJ
energy returned (formula)     0.400 pJ
ENERGY DENSITIES
1 MV/cm times 1 uC/cm^2       1.000 J/cm^3
supplied, formula             60.00 J/cm^3
supplied, summed V dQ         60.00 J/cm^3
recoverable, formula          40.00 J/cm^3
recoverable, summed V dQ      40.00 J/cm^3
recoverable, converted        11.1 Wh/L
lost per one-sided cycle      20.00 J/cm^3
efficiency, formula           66.7 %
efficiency, summed V dQ       66.7 %
CONDITIONS AND COMPARISONS (summed V dQ)
peak 2.9 MV/cm: supplied      0.00 J/cm^3
stop at 2.5 MV/cm: returned   0.00 J/cm^3
lost per bipolar cycle        40.00 J/cm^3
bipolar efficiency            66.7 %
linear capacitor returns      30.00 J/cm^3
LINEAR RESPONSE ADDED (formula, at the peak field)
eps_b = 1: added energy       0.54 J/cm^3
eps_b = 1: supplied           60.54 J/cm^3
eps_b = 1: recoverable        40.54 J/cm^3
eps_b = 1: efficiency         67.0 %
eps_b = 30: added energy       16.27 J/cm^3
eps_b = 30: supplied           76.27 J/cm^3
eps_b = 30: recoverable        56.27 J/cm^3
eps_b = 30: efficiency         73.8 %
```
